# Shortest Two-Oxide Supercycle for a Target Metal Fraction by Stern-Brocot Search: a numerical check

```python
"""
Result under test: a Stern-Brocot walk on the cycle ratio n/m finds the unique
shortest two-oxide supercycle whose predicted metal fraction is in tolerance.

m, n : HfO2 and ZrO2 cycles per supercycle
a, b : Hf and Zr atoms deposited per nm^2 in one cycle of each oxide
x    : Zr/(Hf+Zr) = n*b/(m*a+n*b), if growth does not depend on the surface
The walk uses a window of ratios; the exhaustive search counts atoms instead.
All decisions use exact fractions. Growth data are rough typical values.
"""
from fractions import Fraction as F
from math import ceil, log
import random
from scipy.constants import N_A


def ratio_for_fraction(x, a, b):
    return a * x / (b * (1 - x))


def stern_brocot(r_low, r_high):
    """Return m, n and the list of visited (n, m, verdict)."""
    left_n, left_m, right_n, right_m = 0, 1, 1, 0
    visited = []
    while True:
        n, m = left_n + right_n, left_m + right_m
        ratio = F(n, m)
        if ratio < r_low:
            visited.append((n, m, "too little Zr"))
            left_n, left_m = n, m
        elif ratio > r_high:
            visited.append((n, m, "too much Zr"))
            right_n, right_m = n, m
        else:
            visited.append((n, m, "accepted"))
            return m, n, visited


def atom_fraction(m, n, a, b, extra_hf=0, extra_zr=0):
    """Extras: relative first-cycle changes, for one block of each oxide."""
    hf = (m + extra_hf) * a
    zr = (n + extra_zr) * b
    return zr / (hf + zr)


def exhaustive_shortest(a, b, target, tol, extra_hf=0, extra_zr=0):
    """All acceptable pairs at the smallest total number of cycles.

    With nonzero extras this covers block order only.
    """
    for total in range(2, 2000):
        hits = []
        for n in range(1, total):
            m = total - n
            x = atom_fraction(m, n, a, b, extra_hf, extra_zr)
            if abs(x - target) <= tol:
                hits.append((m, n))
        if hits:
            return hits
    raise RuntimeError("no recipe found in the scanned range")


def count_pulses(sequence, a, b, change_hf=0, change_zr=0):
    """Steady repeated supercycle, counted one pulse at a time."""
    hf = zr = F(0)
    for i, oxide in enumerate(sequence):
        switched = sequence[i - 1] != oxide
        if oxide == "H":
            hf += a * (1 + (change_hf if switched else 0))
        else:
            zr += b * (1 + (change_zr if switched else 0))
    return zr / (hf + zr)


# Random cases: walk against exhaustive atom counting.
random.seed(7)
trials = 100
box_hits = 0
for _ in range(trials):
    at = F(random.randint(6, 30), 10)
    bt = F(random.randint(6, 30), 10)
    xt = F(random.randint(8, 92), 100)
    dt = F(random.randint(4, 40), 1000)
    lo = ratio_for_fraction(xt - dt, at, bt)
    hi = ratio_for_fraction(xt + dt, at, bt)
    mt, nt, nodes = stern_brocot(lo, hi)
    assert exhaustive_shortest(at, bt, xt, dt) == [(mt, nt)]
    width = hi / (1 + hi) - lo / (1 + lo)
    assert mt + nt <= ceil(1 / width)
    assert len(nodes) <= mt + nt - 1
    for mm in range(1, 31):
        for nn in range(1, 31):
            if abs(atom_fraction(mm, nn, at, bt) - xt) <= dt:
                box_hits += 1
                assert mm >= mt and nn >= nt
assert box_hits > trials

# Hafnium-zirconium oxide example.
gpc_hf, gpc_zr = F("0.100"), F("0.085")       # nm per cycle
rho_hf, rho_zr = F("9.3"), F("5.6")           # g/cm3
mass_hf, mass_zr = F("210.488"), F("123.222")  # g/mol
avogadro_scaled = F(str(N_A)) / 10**21        # converts cm^-3 to nm^-3
density_hf = rho_hf * avogadro_scaled / mass_hf
density_zr = rho_zr * avogadro_scaled / mass_zr
a, b = gpc_hf * density_hf, gpc_zr * density_zr
target, tol = F("0.60"), F("0.01")
r_low = ratio_for_fraction(target - tol, a, b)
r_mid = ratio_for_fraction(target, a, b)
r_high = ratio_for_fraction(target + tol, a, b)
m, n, path = stern_brocot(r_low, r_high)
x = atom_fraction(m, n, a, b)
assert exhaustive_shortest(a, b, target, tol) == [(m, n)]
y_low, y_high = r_low / (1 + r_low), r_high / (1 + r_high)
length_bound = ceil(1 / (y_high - y_low))
assert m + n <= length_bound

print(f"HfO2 growth {float(gpc_hf):.3f}, ZrO2 growth {float(gpc_zr):.3f} nm/cycle")
print(f"HfO2 density {float(rho_hf):.1f}, ZrO2 density {float(rho_zr):.1f} g/cm3")
print(f"HfO2 molar mass {float(mass_hf):.3f}, ZrO2 {float(mass_zr):.3f} g/mol")
print(f"Metal density: Hf {float(density_hf):.3f}, Zr {float(density_zr):.3f} nm^-3")
print(f"Atoms per cycle: Hf a={float(a):.4f}, Zr b={float(b):.4f} nm^-2")
print(f"a/b = {float(a / b):.5f} (no unit)")
print(f"Target Zr fraction {float(target):.3f}, tolerance {float(tol):.3f}")
print(f"Ratio window {float(r_low):.5f} to {float(r_high):.5f}, "
      f"target ratio {float(r_mid):.5f}")
for node_n, node_m, verdict in path:
    node_x = atom_fraction(node_m, node_n, a, b)
    print(f"Node Zr/Hf cycles {node_n}/{node_m}: x={float(node_x):.5f}, {verdict}")
print(f"Shortest recipe: {m} HfO2 + {n} ZrO2 = {m + n} cycles")
print(f"Predicted x={float(x):.5f}, deviation {float(x - target):+.5f}")
print(f"Cycle-fraction window width {float(y_high - y_low):.5f}, "
      f"length bound {length_bound} cycles")

for text in ("0.05", "0.01", "0.005", "0.002", "0.0001"):
    d = F(text)
    md, nd, nodes = stern_brocot(ratio_for_fraction(target - d, a, b),
                                 ratio_for_fraction(target + d, a, b))
    assert exhaustive_shortest(a, b, target, d) == [(md, nd)]
    xd = atom_fraction(md, nd, a, b)
    print(f"Tolerance {text}: {md} HfO2 + {nd} ZrO2 = {md + nd} cycles, "
          f"x={float(xd):.6f}, {len(nodes)} nodes")

# Calibration: b/a larger by five per cent, and exact allowed margins.
calibration = F("0.05")
shift_cal = count_pulses("H" * m + "Z" * n, a, b * (1 + calibration)) - x
estimate_cal = float(x * (1 - x)) * log(1 + float(calibration))
assert abs(float(shift_cal) - estimate_cal) < 2e-4  # second-order remainder
factor_low, factor_high = r_low / F(n, m), r_high / F(n, m)
block = "H" * m + "Z" * n
assert count_pulses(block, a, b * factor_low) == target - tol
assert count_pulses(block, a, b * factor_high) == target + tol
print(f"b/a error {100 * float(calibration):+.1f}%: "
      f"x shift {float(shift_cal):+.5f}, estimate {estimate_cal:+.5f}")
print(f"Allowed b/a error: {100 * float(factor_low - 1):+.2f}% "
      f"to {100 * float(factor_high - 1):+.2f}%")

# Surface-dependent first cycles; illustrative changes of opposite sign.
change_hf, change_zr = F("0.10"), F("-0.10")
interleaved = "HZHZZHZZ"
assert interleaved.count("H") == m and interleaved.count("Z") == n
print(f"Assumed first-cycle change: Hf {100 * float(change_hf):+.0f}%, "
      f"Zr {100 * float(change_zr):+.0f}%")
for name, sequence in (("block", block), ("interleaved", interleaved)):
    runs = sum(sequence[i] == "H" and sequence[i - 1] == "Z"
               for i in range(len(sequence)))
    changed = count_pulses(sequence, a, b, change_hf, change_zr)
    estimate = runs * x * (1 - x) * (change_zr / n - change_hf / m)
    assert abs(changed - x - estimate) < F("0.001")  # second-order remainder
    print(f"{name} {sequence}: {runs} run(s) of each oxide, x={float(changed):.5f}, "
          f"shift {float(changed - x):+.5f}, estimate {float(estimate):+.5f}")
same_sign = count_pulses(block, a, b, change_zr, change_zr)
print(f"Both first cycles {100 * float(change_zr):+.0f}%, block: "
      f"x={float(same_sign):.5f}, shift {float(same_sign - x):+.5f}")

# With these changes the ratio alone no longer determines composition.
corrected = exhaustive_shortest(a, b, target, tol, change_hf, change_zr)
for mc, nc in corrected:
    xc = count_pulses("H" * mc + "Z" * nc, a, b, change_hf, change_zr)
    doubled = count_pulses("H" * (2 * mc) + "Z" * (2 * nc),
                           a, b, change_hf, change_zr)
    assert abs(xc - target) <= tol
    assert doubled != xc
    print(f"Scan with first-cycle changes: {mc} HfO2 + {nc} ZrO2, "
          f"x={float(xc):.5f}")
    print(f"Same ratio, doubled blocks {2 * mc} + {2 * nc}: "
          f"x={float(doubled):.5f}, in tolerance: {abs(doubled - target) <= tol}")

# Finite film and a lost first HfO2 block on the substrate.
film_target = F(10)
period = m * gpc_hf + n * gpc_zr
repeats = ceil(film_target / period)
film = block * repeats
assert count_pulses(film, a, b) == x
partial = []
for extra in range(1, len(block)):
    sequence = block * (repeats - 1) + block[:extra]
    partial.append((count_pulses(sequence, a, b) - x, extra))
worst_shift, worst_extra = max(partial, key=lambda item: abs(item[0]))
lost = count_pulses(film[m:], a, b)
print(f"Layers: HfO2 {float(m * gpc_hf):.3f} nm, ZrO2 {float(n * gpc_zr):.3f} nm, "
      f"supercycle {float(period):.3f} nm")
print(f"Mean metal spacing: HfO2 {float(density_hf) ** (-1 / 3):.3f} nm, "
      f"ZrO2 {float(density_zr) ** (-1 / 3):.3f} nm")
print(f"Film target {float(film_target):.1f} nm: {repeats} supercycles, "
      f"{len(film)} cycles, {float(repeats * period):.3f} nm")
print(f"Worst stop in last supercycle: after {worst_extra} of {m + n} cycles, "
      f"x shift {float(worst_shift):+.5f}")
print(f"First {m} HfO2 cycles lost on substrate: x={float(lost):.5f}, "
      f"shift {float(lost - x):+.5f}")
print(f"Random comparisons passed: {trials} cases, "
      f"{box_hits} acceptable pairs checked for separate minimality")
print("checks complete")
```

It prints:

```
HfO2 growth 0.100, ZrO2 growth 0.085 nm/cycle
HfO2 density 9.3, ZrO2 density 5.6 g/cm3
HfO2 molar mass 210.488, ZrO2 123.222 g/mol
Metal density: Hf 26.608, Zr 27.368 nm^-3
Atoms per cycle: Hf a=2.6608, Zr b=2.3263 nm^-2
a/b = 1.14377 (no unit)
Target Zr fraction 0.600, tolerance 0.010
Ratio window 1.64591 to 1.78897, target ratio 1.71565
Node Zr/Hf cycles 1/1: x=0.46647, too little Zr
Node Zr/Hf cycles 2/1: x=0.63618, too much Zr
Node Zr/Hf cycles 3/2: x=0.56737, too little Zr
Node Zr/Hf cycles 5/3: x=0.59303, accepted
Shortest recipe: 3 HfO2 + 5 ZrO2 = 8 cycles
Predicted x=0.59303, deviation -0.00697
Cycle-fraction window width 0.01939, length bound 52 cycles
Tolerance 0.05: 1 HfO2 + 2 ZrO2 = 3 cycles, x=0.636180, 2 nodes
Tolerance 0.01: 3 HfO2 + 5 ZrO2 = 8 cycles, x=0.593029, 4 nodes
Tolerance 0.005: 4 HfO2 + 7 ZrO2 = 11 cycles, x=0.604748, 5 nodes
Tolerance 0.002: 7 HfO2 + 12 ZrO2 = 19 cycles, x=0.599809, 6 nodes
Tolerance 0.0001: 74 HfO2 + 127 ZrO2 = 201 cycles, x=0.600079, 16 nodes
b/a error +5.0%: x shift +0.01172, estimate +0.01178
Allowed b/a error: -1.25% to +7.34%
Assumed first-cycle change: Hf +10%, Zr -10%
block HHHZZZZZ: 1 run(s) of each oxide, x=0.58018, shift -0.01285, estimate -0.01287
interleaved HZHZZHZZ: 3 run(s) of each oxide, x=0.55461, shift -0.03842, estimate -0.03862
Both first cycles -10%, block: x=0.59633, shift +0.00330
Scan with first-cycle changes: 1 HfO2 + 2 ZrO2, x=0.60162
Same ratio, doubled blocks 2 + 4: x=0.61886, in tolerance: False
Layers: HfO2 0.300 nm, ZrO2 0.425 nm, supercycle 0.725 nm
Mean metal spacing: HfO2 0.335 nm, ZrO2 0.332 nm
Film target 10.0 nm: 14 supercycles, 112 cycles, 10.150 nm
Worst stop in last supercycle: after 3 of 8 cycles, x shift -0.01800
First 3 HfO2 cycles lost on substrate: x=0.61078, shift +0.01776
Random comparisons passed: 100 cases, 4166 acceptable pairs checked for separate minimality
checks complete
```
